# Straight-sided buckle delamination of a compressed film

## Statement

A film of thickness $h$, Young's modulus $E$ and Poisson ratio $\nu$ is under a compressive stress of magnitude $\sigma>0$ on a rigid support. It has lost contact with the support on a long straight strip $-b<x<b$, and it is clamped along both edges of the strip. With the plane-strain modulus $\bar E=E/(1-\nu^2)$, the strip buckles when $\sigma$ exceeds

$$\sigma_c=\frac{\pi^2}{12}\,\bar E\left(\frac hb\right)^2. \tag{1}$$

For $\sigma>\sigma_c$ the deflection and its height at the centre line are

$$w(x)=\frac{\delta}{2}\left(1+\cos\frac{\pi x}{b}\right),\qquad \delta=h\sqrt{\frac43\left(\frac{\sigma}{\sigma_c}-1\right)}. \tag{2}$$

The energy release rate $G$ at each straight edge, per unit area of newly separated interface, is

$$G=G_0\left(1-\frac{\sigma_c}{\sigma}\right)\left(1+3\,\frac{\sigma_c}{\sigma}\right),\qquad G_0=\frac{\sigma^2h}{2\bar E}=\frac{(1-\nu^2)\sigma^2h}{2E}. \tag{3}$$

At fixed $\sigma$ and $h$, the release rate as a function of the half-width $b$ has its maximum $4G_0/3$ where $\sigma_c(b)=\sigma/3$. With the half-width at the onset of buckling,

$$b_c=\frac{\pi h}{2}\sqrt{\frac{\bar E}{3\sigma}},\qquad \frac{\sigma_c}{\sigma}=\left(\frac{b_c}{b}\right)^2,$$

this maximum lies at $b=\sqrt3\,b_c$. The fixed stress matters: at fixed $b$, equation (3) gives $\partial G/\partial\sigma=h(\sigma+\sigma_c)/\bar E>0$, so $G$ itself then grows with $\sigma$ and has no maximum.

| $\sigma/\sigma_c$ | $b/b_c$ | $\delta/h$ | $G/G_0$ |
|---|---|---|---|
| 1 | 1 | 0 | 0 |
| 2 | 1.41 | 1.15 | 1.25 |
| 3 | 1.73 | 1.63 | 1.33 |
| 4 | 2 | 2 | 1.31 |
| 6 | 2.45 | 2.58 | 1.25 |
| 10 | 3.16 | 3.46 | 1.17 |

## Use: a tantalum overlayer on copper

A compressed Ta overlayer separates from Cu along a straight strip. The Cu is modelled as a rigid support. The interface is assigned a constant separation energy $\Gamma$ per unit area, and the edge is taken to move when $G$ reaches $\Gamma$, slowly enough that kinetic energy is left out. An edge that has advanced and come to rest then satisfies $G=\Gamma$.

**From geometry to adhesion.** Equation (2) gives the stress from the measured height,

$$\sigma=\sigma_c\left(1+\frac{3\delta^2}{4h^2}\right).$$

Inserting this in (3), with the bending stiffness $D=\bar Eh^3/12$, gives

$$G=\frac{\pi^4D\,\delta^2}{8b^4}\left(1+\frac{3\delta^2}{16h^2}\right). \tag{4}$$

Thus $h$, $b$, $\delta$ and $\bar E$ determine both the stress and the adhesion.

**Which widths can arrest.** Put $s=\sigma_c/\sigma$ and $g=\Gamma/G_0$. The condition $G=\Gamma$ reads $3s^2-2s+g-1=0$, with roots

$$s_\pm=\frac{1\pm\sqrt{4-3g}}{3}.$$

For $1<g<4/3$ both roots lie between 0 and 1. The root $s_+$ belongs to the narrower strip, at which $G$ rises with $b$; a small advance there increases the drive. The root $s_-$ belongs to the wider strip, at which $G$ falls with $b$; the edge stops there. For $g\le1$ the root $s_-$ is not positive, so an edge that starts to run meets no arrest width. For $g>4/3$ there is no real root and the edge does not start. A strip arrested on the falling branch therefore brackets the adhesion,

$$G_0<\Gamma<\frac43G_0,$$

and by (2) its height satisfies $\delta/h>\sqrt{8/3}$.

**Worked reading.** The elastic model of the film is an isotropic polycrystal made of bcc Ta grains. The single-crystal constants are $C_{11}=$ 260.2 GPa, $C_{12}=$ 154.4 GPa and $C_{44}=$ 82.55 GPa (compiled room-temperature values, D. N. Blaschke). The bulk modulus is $\kappa=(C_{11}+2C_{12})/3$. The shear modulus $\mu$ is assumed to be the Hill average, the arithmetic mean of

$$\mu_V=\frac{C_{11}-C_{12}+3C_{44}}{5},\qquad \mu_R=\frac{5(C_{11}-C_{12})C_{44}}{4C_{44}+3(C_{11}-C_{12})}.$$

The isotropic relations

$$E=\frac{9\kappa\mu}{3\kappa+\mu},\qquad \nu=\frac{3\kappa-2\mu}{2(3\kappa+\mu)}$$

then give $E=$ 185 GPa, $\nu=$ 0.338 and $\bar E=$ 209 GPa. The numbers that follow belong to this model film.

Let the readings be a thickness of 200 nm, a half-width of 5000 nm and a height of 520 nm, taken on an arrested strip.

| Quantity | Value |
|---|---|
| Critical stress $\sigma_c$ | 274 MPa |
| Film stress $\sigma$ | 1670 MPa |
| $G_0$ | 1.33 J/m² |
| $G=\Gamma$ | 1.66 J/m² |
| Onset half-width $b_c$ | 2030 nm |
| Half-width at maximum $G$ | 3520 nm |
| Half-width of the root $s_+$ | 2860 nm |

The ratio $\delta/h=$ 2.60 exceeds $\sqrt{8/3}=$ 1.63, so the strip lies on the falling branch. At the same stress and $\Gamma$, a starting strip with a half-width between the last entry of the table and the measured half-width has $G>\Gamma$ and grows to the measured width. A starting strip narrower than the last entry has $G<\Gamma$ and stays as it is.

At fixed $h$ and $\delta$, equation (4) varies as $b^{-4}$. A half-width read 2 % too large therefore makes the deduced adhesion 7.62 % too small.

## Model and energy density

The two derivations start from the same plate model. Let $x$ run across the strip, $y$ along it and $z$ through the thickness, measured from the mid-plane. The displacements $u(x)$ along $x$ and $w(x)$ away from the support are counted from the flat, stressed film. Primes denote $d/dx$, and tensile stress is positive. Nothing varies along $y$, and the strain increment along $y$ is zero.

For small slopes, the membrane strain increment and the strain increment at height $z$ are

$$e=u'+\tfrac12w'^2,\qquad \varepsilon=e-z\,w''.$$

The stress normal to the film is zero. Let $\tau_x$ and $\tau_y$ be the stress increments. Zero strain increment along $y$ gives $\tau_y=\nu\tau_x$, hence

$$\varepsilon=\frac{\tau_x-\nu\tau_y}{E}=\frac{1-\nu^2}{E}\,\tau_x,\qquad \tau_x=\bar E\,\varepsilon.$$

The stress across the strip is thus $-\sigma+\bar E\varepsilon$. The initial stress along $y$ does no work, because the strain increment along $y$ vanishes. The energy change per unit area of film, relative to the flat state, is

$$L=\int_{-h/2}^{h/2}\left(-\sigma\varepsilon+\tfrac12\bar E\varepsilon^2\right)dz
=h\left(-\sigma e+\tfrac12\bar Ee^2\right)+\tfrac12D\,w''^2. \tag{5}$$

The terms linear in $z$ integrate to zero. The energy change per unit length of strip is $\Pi=\int_{-b}^{b}L\,dx$. The rigid support and the clamped edges impose $u=w=w'=0$ at $x=\pm b$.

## Derivation 1: equilibrium equations and a moving edge

This route solves the equilibrium equations and then obtains $G$ from the fields at one edge.

**Equilibrium.** The membrane force per unit length is $T=\partial L/\partial e=h(-\sigma+\bar Ee)$. With $\delta e=\delta u'+w'\delta w'$, where the symbol $\delta$ before a field denotes its variation, integration by parts gives

$$\delta\Pi=\Big[T\,\delta u+(Tw'-Dw''')\,\delta w+Dw''\,\delta w'\Big]_{-b}^{b}-\int_{-b}^{b}\Big\{T'\,\delta u+\big[(Tw')'-Dw''''\big]\delta w\Big\}dx. \tag{6}$$

For fixed edges the boundary terms vanish. Equilibrium therefore requires a constant $T=-N$ and

$$D\,w''''+N\,w''=0. \tag{7}$$

Multiplying (7) by $w$ and integrating by parts with the clamped conditions gives $D\int w''^2dx=N\int w'^2dx$. A nonzero deflection thus needs $N>0$. Put $k^2=N/D$.

**Lowest mode.** The even solutions are $w=A+C\cos kx$. The condition $w'(b)=0$ with $C\ne0$ gives $\sin kb=0$, whose lowest positive root is $kb=\pi$.

The odd solutions are $w=Bx+C\sin kx$. The two conditions at $x=b$ give $\sin q-q\cos q=0$ for $q=kb$. This function vanishes at $q=0$ and has the derivative $q\sin q$, which is positive for $0<q<\pi$. It therefore has no root for $0<q\le\pi$; its first positive root is $q=$ 4.49.

The lowest compressive force that supports a buckle is thus

$$N=\frac{\pi^2D}{b^2}.$$

At the onset the deflection and $e$ tend to zero, so $N=\sigma h$. This defines $\sigma_c=\pi^2D/(hb^2)$, which is (1) after $D=\bar Eh^3/12$ is inserted. The conditions $w(b)=0$ and $w(0)=\delta$ turn the even solution into the shape in (2), with $\delta$ from here on the height when it stands alone or carries a power.

**Height.** On this branch $N$ keeps the value $\sigma_ch$ as $\sigma$ rises. Hence $-\sigma+\bar Ee=-\sigma_c$, and

$$e=\frac{\sigma-\sigma_c}{\bar E}. \tag{8}$$

Integrating $e=u'+\tfrac12w'^2$ across the strip removes $u$, because $u(\pm b)=0$:

$$2b\,e=\frac12\int_{-b}^{b}w'^2dx=\frac12\,\frac{\delta^2}{4}\,\frac{\pi^2}{b^2}\,b=\frac{\pi^2\delta^2}{8b},
\qquad e=\frac{\pi^2\delta^2}{16b^2}. \tag{9}$$

Equating (8) and (9), and using $\sigma_c/\bar E=\pi^2h^2/(12b^2)$, gives

$$\delta^2=\frac{16b^2}{\pi^2}\,\frac{\sigma-\sigma_c}{\bar E}=\frac43h^2\left(\frac{\sigma}{\sigma_c}-1\right),$$

which is the height in (2).

**Moving edge.** Let the right edge advance from $b$ to $b+da$ while the left edge stays fixed. The new fields satisfy the clamped conditions at $b+da$. To first order in $da$, their changes at the old position $x=b$ are

$$\delta u=-u'(b)\,da=-e\,da,\qquad \delta w=-w'(b)\,da=0,\qquad \delta w'=-w''(b)\,da.$$

Here $u'(b)=e$ because $w'(b)=0$. The interior integral in (6) vanishes by equilibrium. The energy change consists of the boundary terms and the newly freed piece $L(b)\,da$:

$$\frac{d\Pi}{da}=L(b)-T\,e-D\,w''(b)^2.$$

With $L$ from (5) and $T=h(-\sigma+\bar Ee)$, the terms in $\sigma e$ cancel. The release rate is

$$G=-\frac{d\Pi}{da}=\tfrac12h\bar E\,e^2+\tfrac12D\,w''(b)^2. \tag{10}$$

The shape (2) has $w''(b)=\pi^2\delta/(2b^2)$. With $D\pi^2/b^2=\sigma_ch$ and (9), the bending term becomes

$$\tfrac12D\,w''(b)^2=\frac{\pi^4D\delta^2}{8b^4}=\sigma_ch\,\frac{\pi^2\delta^2}{8b^2}=2\sigma_ch\,e=\frac{2h\sigma_c(\sigma-\sigma_c)}{\bar E}.$$

The sum in (10) is

$$G=\frac{h}{2\bar E}\Big[(\sigma-\sigma_c)^2+4\sigma_c(\sigma-\sigma_c)\Big]=\frac{h}{2\bar E}(\sigma-\sigma_c)(\sigma+3\sigma_c).$$

Taking $\sigma^2$ out of the two brackets gives (3).

**Maximum.** At fixed $\sigma$ and $h$, $G/G_0=1+2s-3s^2$ with $s=(b_c/b)^2$. Since $ds/db=-2s/b$,

$$\frac{d}{db}\frac{G}{G_0}=-\frac{4s}{b}(1-3s).$$

This is positive for $s>1/3$ and negative for $s<1/3$. The maximum is at $s=1/3$, where $G/G_0=4/3$.

## Derivation 2: lowest energy and its change with width

This route bounds the energy of every admissible shape from below, finds the shape that attains the bound, and differentiates the minimum energy. It solves no differential equation and uses no edge fields.

**In-plane displacement.** Fix $w$ and let $\bar e$ be the mean of $e$ over the strip. Because $u(\pm b)=0$,

$$\bar e=\frac{1}{4b}\int_{-b}^{b}w'^2dx\ge0.$$

The mean of $e^2$ is at least $\bar e^{\,2}$, with equality for uniform $e$. A uniform $e$ is attained by the choice $u'=\bar e-\tfrac12w'^2$, which satisfies both edge conditions on $u$. Hence

$$\Pi\ge2bh\left(-\sigma\bar e+\tfrac12\bar E\bar e^{\,2}\right)+\tfrac12D\int_{-b}^{b}w''^2dx. \tag{11}$$

**Bound on the bending energy.** The slope $v=w'$ vanishes at $x=\pm b$, so it continues as a continuous function of period $2b$. Its mean is zero because $w(b)=w(-b)$. Its Fourier series is therefore

$$v=\sum_{n\ge1}\left(p_n\cos\frac{n\pi x}{b}+q_n\sin\frac{n\pi x}{b}\right).$$

For shapes of finite bending energy, Parseval's theorem gives

$$\int_{-b}^{b}v'^2dx=b\sum_{n\ge1}\frac{n^2\pi^2}{b^2}\left(p_n^2+q_n^2\right)\ge\frac{\pi^2}{b^2}\,b\sum_{n\ge1}\left(p_n^2+q_n^2\right)=\frac{\pi^2}{b^2}\int_{-b}^{b}v^2dx.$$

Equality requires that all terms with $n\ge2$ vanish. Then $v(b)=-p_1=0$ leaves $v=q_1\sin(\pi x/b)$. Integration with $w(\pm b)=0$ gives the shape in (2), with $q_1=-\pi\delta/(2b)$. The sign $\delta>0$ is the one for which the film does not enter the support.

**Minimum.** Since $\int w'^2dx=4b\bar e$, the bending energy is at least $2b(\pi^2D/b^2)\bar e$. With the abbreviation $\sigma_c=\pi^2D/(hb^2)$, the bound (11) becomes

$$\Pi\ge2bh\left[-(\sigma-\sigma_c)\bar e+\tfrac12\bar E\bar e^{\,2}\right]. \tag{12}$$

For $\sigma\le\sigma_c$ the right side is smallest at $\bar e=0$, and the film stays flat. For $\sigma>\sigma_c$ it is smallest at $\bar e=(\sigma-\sigma_c)/\bar E$, and the film buckles. This proves that $\sigma_c$ is the critical stress, and inserting $D$ gives (1).

For the minimising shape, $\bar e=\pi^2\delta^2/(16b^2)$. Its value at the minimum gives

$$\frac{\pi^2\delta^2}{16b^2}=\frac{\sigma-\sigma_c}{\bar E}=\frac{\pi^2h^2}{12b^2}\left(\frac{\sigma}{\sigma_c}-1\right),$$

and hence the height in (2). The minimum energy per unit length is

$$\Pi_{\min}(b)=-\frac{bh}{\bar E}(\sigma-\sigma_c)^2. \tag{13}$$

**Release rate.** The minimum energy depends on the width of the strip and not on its position. If one edge advances by $da$, the half-width grows by $da/2$. Therefore $G=-\tfrac12\,d\Pi_{\min}/db$. From (1), $d\sigma_c/db=-2\sigma_c/b$, so that

$$G=\frac{h}{2\bar E}\frac{d}{db}\Big[b(\sigma-\sigma_c)^2\Big]
=\frac{h}{2\bar E}\Big[(\sigma-\sigma_c)^2+4\sigma_c(\sigma-\sigma_c)\Big].$$

Factoring the bracket gives $(\sigma-\sigma_c)(\sigma+3\sigma_c)$ and hence (3).

**Maximum.** Completing the square gives

$$\frac{G}{G_0}=(1-s)(1+3s)=\frac43-3\left(s-\frac13\right)^2.$$

The value $4/3$ is reached at $s=1/3$, that is, at $\sigma_c=\sigma/3$.

## What each route assumes

**Both routes** use these premises:

- The film is linear elastic and isotropic, with uniform thickness and an initial stress that is uniform through the thickness.
- The plate is thin, with $h\ll b$, and the slopes are small, so that $e=u'+\tfrac12w'^2$. In the worked reading $h/b=$ 0.0400, and the largest slope, $\pi\delta/(2b)$ at $x=\pm b/2$, is 0.163.
- The support is rigid, the edges are clamped, and the separated film carries no load from the support.
- The strip is long, nothing varies along $y$, and the strain increment along $y$ is zero. Shapes that undulate along the strip are excluded by this premise.

**Derivation 1** also assumes that the film follows the buckled branch with the lowest critical stress. It needs the equilibrium fields to change smoothly when the edge moves. It does not assume that this branch has the lowest energy. Before the mode shape is inserted, the edge formula (10) holds for any smooth equilibrium branch of the model.

**Derivation 2** also assumes that the film takes the state of lowest energy at each width. It then needs no choice among branches, because the bound (12) covers all admissible shapes. It obtains the release rate at one edge from the dependence of the total energy on width, and so needs the energy to be independent of the strip's position. This holds for a uniform film on a uniform rigid support.